Why a clean wire with diffuse edges has a magnetoresistance peak

A clean two-dimensional wire with diffusely scattering edges has its largest resistance in a perpendicular magnetic field at

W ≈ 0.58 R,

where W is the width and R the cyclotron radius. The peak is flat: at W = 0.55 R the resistance is only about 0.06% below its maximum. The rise has a simple cause: a weak field bends grazing electrons into the edges and so shortens the long flights that carry much of the current. This alone would give no peak. The resistance falls again because electrons that skip along one edge keep their direction of travel even though each reflection is diffuse. Both effects appear in a simple model, which without bulk collisions reduces to an explicit formula containing one integral.

**The model**

Take a degenerate, isotropic electron gas in the strip 0 < y < W, with classical orbits, Fermi wavevector k_F, speed v and mass m, so that mv = ħk_F. Bulk collisions are isotropic, with mean free path l. An edge returns electrons with no memory of their incoming angle, and no net current enters it. The cyclotron radius is R = ħk_F/(eB).

Let θ be the angle between the velocity and the wire axis x, and s the path length. The sense of rotation is chosen so that dθ/ds = 1/R. Since dy/ds = sin θ, the guiding centre

Y = y + R cos θ

is constant along an orbit.

A force F along x shifts the energy of the electrons by Fg(y,θ). This shift includes the Hall potential energy, so the transverse field does no separate work on g. In linear response

dg/ds = cos θ − (g − ḡ)/l,

where ḡ(y) is the average of g over angle. Collisions conserve the number of electrons, so they relax g towards ḡ, not towards zero.

The density of states is 2n/(mv²), with n the electron density. The current density is therefore (2ne²E/mv)⟨g cos θ⟩, with ⟨ ⟩ the average over angle. Writing the resistivity as ρ = ħk_F/(ne² l_eff) and averaging over the width gives

l_eff = (2/W) ∫₀ᵂ ⟨g cos θ⟩ dy.

Far from any edge the solution is g = l cos θ + ḡ with dḡ/dy = l/R: the left side of the equation is then −(l/R) sin θ + (l/R) sin θ = 0, and so is the right side. Hence l_eff = l in any field. The bulk has no magnetoresistance in this model, and the peak is an effect of the edges.

**The clean limit**

Let l → ∞ at fixed w = W/R, with 0 < w < 2. Every orbit then meets an edge. Measure lengths in units of R. Without collisions, dg = cos θ dθ = d(sin θ), so after leaving an edge with value g₀ at angle θ₀,

g = g₀ + u, u = sin θ − sin θ₀.

Here u is the distance travelled along x since the edge. If Δ is its value at the next edge, one whole arc contributes

∫ g cos θ dθ = ∫₀^Δ (g₀ + u) du = g₀Δ + Δ²/2.

At fixed θ, dy = dY, so the phase-space integral over y and θ becomes an integral over arcs and Y. With the factor 1/(2π) of the angular average,

l_eff/W = [1/(πw²)] Σ ∫ (g₀Δ + Δ²/2) dY,

where the sum runs over the classes of arc.

An orbit meets the lower edge where cos θ = Y and the upper edge where cos θ = Y − w. There are four classes:

- Skipping on the lower edge: −1 < Y < w − 1, Δ = −2√(1 − Y²).
- Skipping on the upper edge: with c = Y − w, 1 − w < c < 1, Δ = +2√(1 − c²).
- Crossing upwards and crossing downwards: w − 1 < Y < 1, in both cases Δ = √(1 − (Y − w)²) − √(1 − Y²).

The last Δ is odd about Y = w/2, the middle of its range, so its integral vanishes. Define

S = ∫ 2√(1 − c²) dc = arccos(1 − w) − (1 − w)√(1 − (1 − w)²),

Q = ∫ (1 − c²) dc = w − [1 − (1 − w)³]/3 = w² − w³/3,

both taken from 1 − w to 1, and

T = ∫ Δ² dY over the crossing range.

A diffuse edge emits one value of g at all angles. Call it −V/2 at the lower edge and +V/2 at the upper; a common constant would drop out, because the total of ∫Δ dY is −S + S + 0 = 0. The flux through an edge is |sin θ| dθ = |dY|, so each interval of Y carries equal weight. At the upper edge, skipping electrons return with V/2 + Δ after leaving with V/2, a net gain S. Crossing electrons arrive with −V/2 + Δ, while those that leave to cross downwards carry V/2, a net gain −V(2 − w). Zero net current requires

S − V(2 − w) = 0, V = S/(2 − w).

Now add the contributions. Upper skipping gives VS/2 + 2Q. Lower skipping gives (−V/2)(−S) + 2Q, which is the same. In the two crossing classes the terms in g₀ integrate to zero and the squares add to T. Therefore

l_eff/W = [4Q + T + S²/(2 − w)]/(πw²).

The minimum of this expression is the resistance peak. Numerically it lies at w = 0.5835, where l_eff = 1.561 W.

**Why the resistance rises**

At small w the logarithm comes from crossing orbits that run almost parallel to the wire. By symmetry T is twice the integral over the half of the range near Y = 1. Split that half at 1 − Y = a, with w ≪ a ≪ 1. Away from the end, Δ ≈ wY/√(1 − Y²), and this part gives

w² ∫₀^(1−a) Y²/(1 − Y²) dY ≈ w²[½ ln(2/a) − 1].

Near the end, set 1 − Y = wx. Then Δ² ≈ 2w[√(x + 1) − √x]², and this part is

2w² ∫₀^(a/w) [2x + 1 − 2√(x² + x)] dx ≈ w²[½ ln(4a/w) − ¼].

The sum does not depend on a. Doubling it gives T/w² ≈ ln(8/w) − 5/2. Since 4Q/w² → 4, while S² is of order w³ and drops out,

l_eff/W ≈ (1/π)[ln(8R/W) + 3/2], W ≪ R, l → ∞.

At zero field collisions must set the cutoff instead. There ḡ = 0, and an electron that left an edge a height y ago has g = l cos θ [1 − exp(−y/(l|sin θ|))]. Integrating over y, and using t = |sin θ| and k = W/l,

l_eff/l = (4/π) ∫₀¹ √(1 − t²) [1 − (t/k)(1 − e^(−k/t))] dt.

For k ≪ 1, split at t = a with k ≪ a ≪ 1. Above a the bracket is k/(2t), which gives (k/2)[ln(2/a) − 1]. Below a the root is 1. With x = k/t and two integrations by parts,

k ∫_(k/a)^∞ (x − 1 + e^(−x)) x⁻³ dx ≈ k[¾ + ½ ln(a/k) − γ/2],

where γ is Euler's constant. Adding the parts and multiplying by 4/(πk),

l_eff/W ≈ (2/π)[ln(2l/W) + ½ − γ], W ≪ l, B = 0.

The two results show what the field does. At zero field the longest useful flight has length l. In a field, an arc confined to the strip has a length of at most about 2√(2WR) when W ≪ R, because a chord of length L bows sideways by L²/(8R). The logarithm is then cut off at a length of order √(WR). Equating the two expressions gives the crossover

W/R = 2e^(½+2γ) (W/l)² ≈ 10 (W/l)².

In a clean wire this is a very weak field. Scattering at the edges now removes momentum from electrons that would otherwise have flown a distance l, and the resistance rises.

**Why it falls again**

The three parts of l_eff/W in the clean limit are:

W/R: skipping 4Q, crossing T, Hall S²/(2 − w)
0.10: 1.231, 0.620, 0.058
0.58: 1.026, 0.152, 0.384
1.50: 0.637, 0.011, 1.807

The skipping part is (4/π)(1 − w/3), which falls with field. The crossing part falls too, as tested on a grid from w = 0.05 to 1.95. These two parts alone would make the resistance rise throughout that range. The Hall part grows, and the peak stands where its growth balances the loss in the other two.

The meaning of the Hall part is clearest without any Hall potential. By the Einstein relation, the conductivity follows from diffusion along the wire, and l_eff = ⟨x²⟩/(path length) for long paths. An electron leaves an edge with Y uniform over a range of length 2. It returns to the same edge with probability w/2 and crosses with probability 1 − w/2.

Let σ = +1 at the upper edge and −1 at the lower. The mean hop from edge σ is σS/2, since crossing hops average to zero. For the same reason the mean of Δ times the σ of the edge reached is S/2. After each further hop the average of σ is multiplied by w/2 − (1 − w/2) = w − 1. The correlation of a hop with all later hops is thus

(S/2)² [1 + (w − 1) + (w − 1)² + …] = S²/[4(2 − w)].

The mean square of a single hop is (4Q + T)/2. The spread per hop is this plus twice the correlation:

½[4Q + T + S²/(2 − w)].

The mean path per hop is the phase-space area 2πw divided by the total flux 4 leaving the two edges, or πw/2. Dividing the spread by this path, and then by w, reproduces the formula for l_eff/W.

So the Hall part is memory of the edge. A diffuse reflection erases the angle, but an electron at the upper edge is still at the upper edge, and its next skip again goes towards +x. Reversing its drift requires a crossing to the other edge, and crossings become rare as w approaches 2.

This was tested with simulated walkers at w = 1.2. With ordinary edges they gave l_eff/W = 1.88 ± 0.02, against 1.865 from the formula. When each electron was re-emitted from a randomly chosen edge, they gave 0.78 ± 0.01, against 0.795 from the formula without its Hall part.

As w → 2, S → π and the Hall part tends to π/[4(2 − w)]. This divergence marks the failure of the collisionless limit: when crossings cease, bulk collisions must carry electrons between the edges, and l_eff stays finite.

**Finite mean free path**

For finite l the kinetic equation was solved numerically, with ḡ(y) found together with the condition of zero edge current. The peak hardly moves. It lies between W/R = 0.583 and 0.585 for all five values of W/l examined, from 0.005 to 0.2. Its height changes much more: the ratio of peak to zero-field resistance is 2.43 at W/l = 0.005, 1.58 at 0.05 and 1.20 at 0.2. A cleaner wire has a lower zero-field resistance in units set by W, whereas the peak value tends to the constant fixed by l_eff = 1.561 W.

**A wire in numbers**

Take rough values for a high-mobility GaAs channel: n = 3×10¹¹ cm⁻², mobility μ = 10⁶ cm²/Vs, W = 500 nm and a temperature of 1.5 K. Then

k_F = √(2πn) = 0.137 nm⁻¹,

l = ħk_F μ/e = 9040 nm, W/l = 0.055.

The peak is at W/R = 0.584, so R = 500 nm/0.584 = 856 nm and

B = ħk_F/(eR) = 0.106 T.

The bulk sheet resistance is 1/(neμ) = 20.8 Ω. It is multiplied by l/l_eff:

B = 0: 20.8 Ω × 9040/1126 = 167 Ω,

peak: 20.8 Ω × 9040/727 = 259 Ω.

The crossover estimate 10(W/l)² gives W/R = 0.03. Half of the rise is reached at W/R = 0.08, or 14 mT, where the longest arc that fits in the strip is 5050 nm, already shorter than l. Beyond the peak the sheet resistance falls to 175 Ω at W/R = 1.5 and to 27 Ω at W/R = 4, where half of the electrons are on closed orbits that touch neither edge. The last value is only the classical background. At W/R = 4 the field is 0.72 T and the Landau filling is 17, and at 1.5 K the thermal damping factor of the Landau oscillations is about 0.5, so a real wire would oscillate strongly about it.

**What real wires change**

Two assumptions of the model were relaxed to see how much they matter. Real edges can be partly specular, and scattering by remote charges deflects electrons through small angles. The table compares the resistance at W/R = 0.584 with its zero-field value, at the same width and transport mean free path:

Diffuse edges, isotropic scattering: 1.55
Half of the edge reflections specular: 1.25 ± 0.02
Diffuse edges, small-angle scattering: 1.18 ± 0.02

In the last case the distance between collisions is 904 nm, a tenth of the transport length, each collision deflects the electron by about 26° rms, and W/R = 0.001 stands for zero field. The last two rows are random-walk estimates and may be high by 0.02 to 0.03. Gentler and more frequent deflections at the same transport length lower the last ratio further, to about 1.12 when the collision distance is a fiftieth of l. The height of the peak is therefore a poor measure of edge diffuseness unless the kind of bulk scattering is known. The comparison was made at one fixed field, so it does not show how far the peak itself moves.

Quantisation across the wire was left out, and it matters most at zero field. Since k_F W/π = 21.9, about 22 subbands are occupied, and electrons in the lowest one move at an angle π/(k_F W) ≈ 0.046 to the axis. This is close to W/l = 0.055, the angle below which bulk collisions limit the classical flights. The classical zero-field resistance, and with it the relative height of the peak, is therefore only a rough estimate for this wire. Near the Fermi energy E_F = 10.7 meV the subbands are about 2E_F/22 ≈ 1 meV apart, while k_BT is 0.13 meV, so temperature alone does not smooth out their effect. The much smaller thermal factor in the output applies to Landau oscillations, whose closed orbits do not fit in the wire at the peak.

Some other corrections were only estimated, and they are small in this example. The Landau filling at the peak is 117. An energy change of k_BT alters R by only 0.6%. The electron–electron scattering length is of order 10⁵ nm, far above W. Weak localisation is also absent from the model; it would raise the zero-field resistance by roughly a few per cent at this temperature.

The result should not be carried over to metal interconnects. Their k_F is roughly a hundred times larger, so the same ratio W/R at the same width would need about 10 T, and proportionally more in a narrower line. Their electrons also move in three dimensions, where the orbit classes and their weights differ, and an ordinary line at room temperature does not satisfy W ≪ l.

The numerical output below gives the computed values in full.

Calculated quantities

```
Clean-limit peak: W/R = 0.5835, l_eff/W = 1.5610
Resistance at W/R=0.55 below clean peak: 0.055 %
Clean limit: W/R, skipping, crossing, Hall part, total l_eff/W
  0.100 1.2308 0.6198 0.0578 1.9084
  0.300 1.1459 0.3099 0.1817 1.6374
  0.583 1.0256 0.1517 0.3837 1.5610
  1.000 0.8488 0.0547 0.7854 1.6889
  1.500 0.6366 0.0105 1.8074 2.4545
W/R=0.001: l_eff/W = 3.3385, log law 3.3382
B=0, W/l=0.0001: l_eff/W = 6.2556, log law 6.2556
Walk, W/R=1.2: l_eff/W = 1.878 +- 0.024, formula 1.865
Walk, random edge: l_eff/W = 0.780 +- 0.010, formula without Hall part 0.795
Finite l: W/l, peak W/R, peak resistance / zero-field resistance
  0.200 0.5836 1.2037
  0.100 0.5845 1.3733
  0.050 0.5842 1.5826
  0.020 0.5838 1.9002
  0.005 0.5835 2.4291
Inputs: n = 3.0e+11 cm^-2, mobility = 1.0e+06 cm2/Vs, W = 500 nm, T = 1.5 K
kF = 0.1373 nm^-1, Fermi energy = 10.72 meV
Mean free path l = 9037 nm, W/l = 0.0553
Peak: W/R = 0.5842, R = 856 nm, B = 0.1056 T
l_eff: B=0 1126 nm, peak 727 nm
Sheet resistance: bulk 20.81 ohm, B=0 166.9 ohm, peak 258.7 ohm
Random walk at peak: l_eff/W = 1.438 +- 0.018, kinetic equation 1.453
Half rise: W/R = 0.0796, B = 14.39 mT, longest arc = 5045 nm
Onset scale 10 (W/l)^2 = 0.0306
Example: W/R, sheet resistance in ohm
  0.01 178.6
  0.10 218.4
  0.30 248.1
  1.00 241.3
  1.50 175.1
  4.00 26.6
Ratio at W/R=0.584 to B=0, diffuse edges: 1.550
Same, half specular edges: 1.254 +- 0.016
Same, small-angle scattering: 1.182 +- 0.021
Single-particle length for that case: 904 nm
Subbands kF W/pi = 21.9, Landau filling = 117
Thermal smearing of R, kT/(2 EF) = 0.60 %
Quantum-oscillation thermal factor = 2.4e-05
Electron-electron length, order of magnitude = 1e+05 nm
```
